# Why Marcus hopping between two identical traps peaks at 10 MV/cm: a numerical check

```python
"""
Result under test: for weak-coupling Marcus hopping between identical traps,
k(F) = (2 pi/hbar) V^2 (4 pi lam kT)^(-1/2) exp(-(lam - e F d)^2/(4 lam kT)),
the forward rate is largest at F = lam/(e d), which is 10 MV/cm for
lam = 1 eV and d = 1 nm.
Symbols: F field along the hop, d trap distance, lam total reorganisation
energy, V electronic coupling, kT thermal energy, drop = e F d.
Fields are in MV/cm and other quantities in SI unless a comment says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

e, hbar, kB = const.e, const.hbar, const.k
MV_CM = 1e8                       # one MV/cm in V/m
lam, d, V = 1.0 * e, 1e-9, 0.010 * e
T, T_hot = 300.0, 400.0
kT = kB * T
F_break = 5.0                     # MV/cm, rough
phonon = 0.05 * e                 # rough
E_th = 1.5 * e                    # thermal trap depth, rough
mass = 0.2 * const.m_e            # tunnelling mass, rough
disorder = 0.1 * e                # rough


def drop_of(F):
    """Site-energy drop in J for a field in MV/cm."""
    return e * F * MV_CM * d


def rate_from_sites(F, temp=T):
    """Rate from the thermal distribution of two separate site coordinates."""
    th = kB * temp
    q_sum = (lam - drop_of(F)) / lam          # crossing: q_D + q_A = q_sum
    q = q_sum / 2 + np.linspace(-2.0, 2.0, 4001)

    def boltzmann(y):
        return np.sqrt(lam / (2 * np.pi * th)) * np.exp(-lam * y**2 / (2 * th))
    density = np.sum(boltzmann(q) * boltzmann(q_sum - q)) * (q[1] - q[0]) / lam
    return 2 * np.pi / hbar * V**2 * density


def marcus(F, temp=T):
    th = kB * temp
    return (2 * np.pi / hbar * V**2 / np.sqrt(4 * np.pi * lam * th)
            * np.exp(-(lam - drop_of(F))**2 / (4 * lam * th)))


def peak_field(log_rate):
    res = minimize_scalar(lambda F: -log_rate(F), bounds=(2.0, 18.0),
                          method="bounded", options={"xatol": 1e-8})
    return res.x


# Closed rate, peak position at two temperatures, width, detailed balance
for F in (0.0, 3.0, 5.0, 10.0, 14.0):
    for temp in (T, T_hot):
        assert abs(rate_from_sites(F, temp) / marcus(F, temp) - 1) < 1e-8
F_formula = lam / (e * d) / MV_CM
F_peak = peak_field(lambda F: np.log(rate_from_sites(F)))
F_peak_hot = peak_field(lambda F: np.log(rate_from_sites(F, T_hot)))
assert abs(F_peak - F_formula) < 1e-4
assert abs(F_peak_hot - F_formula) < 1e-4
assert abs(F_formula - 10.0) < 1e-9
scan = np.array([rate_from_sites(F) for F in np.linspace(0, 20, 201)])
assert np.sum(np.diff(np.sign(np.diff(scan))) != 0) == 1   # a single maximum
k_peak = rate_from_sites(F_peak)
F_low = brentq(lambda F: rate_from_sites(F) / k_peak - 0.5, 2, F_peak)
F_high = brentq(lambda F: rate_from_sites(F) / k_peak - 0.5, F_peak, 18)
width = 4 * np.sqrt(lam * kT * np.log(2)) / (e * d) / MV_CM
assert abs((F_high - F_low) / width - 1) < 1e-5
back_ratio_3 = rate_from_sites(-3.0) / rate_from_sites(3.0)
assert abs(back_ratio_3 / np.exp(-drop_of(3.0) / kT) - 1) < 1e-7
back_ratio_peak = rate_from_sites(-F_peak) / k_peak


# Transfer probability of one swept crossing (hbar = 1, sweep speed = 1)
def swept_transfer(coupling, t_end=40.0):
    def ham(t):
        return np.array([[t / 2, coupling], [coupling, -t / 2]], dtype=complex)
    start = np.linalg.eigh(ham(-t_end))[1][:, 0]
    sol = solve_ivp(lambda t, psi: -1j * (ham(t) @ psi), (-t_end, t_end),
                    start, method="DOP853", rtol=1e-8, atol=1e-10)
    lower = np.linalg.eigh(ham(t_end))[1][:, 0]
    return abs(np.vdot(lower, sol.y[:, -1]))**2


weak_v = 0.05
P_weak = swept_transfer(weak_v)
P_weak_formula = 2 * np.pi * weak_v**2
assert abs(P_weak / P_weak_formula - 1) < 0.02   # next order is about 0.8 %
P_strong = swept_transfer(0.4)
assert abs(P_strong / (1 - np.exp(-2 * np.pi * 0.4**2)) - 1) < 0.01


# Quantum lattice: Franck-Condon factors by diagonalising a shifted oscillator
def quantum_weights(quantum, size, m_max, p_values):
    S = lam / quantum
    off = -np.sqrt(S * np.arange(1, size))
    shifted = np.diag(np.arange(size) + S) + np.diag(off, 1) + np.diag(off, -1)
    overlap2 = np.linalg.eigh(shifted)[1]**2
    m = np.arange(m_max)
    w = np.exp(-m * quantum / kT)
    w /= w.sum()
    return np.array([np.sum(w * overlap2[m, m + p]) for p in p_values])


soft = 0.01 * e
p_soft = np.arange(70, 131, 10)
k_soft = (2 * np.pi / hbar * V**2 / soft
          * quantum_weights(soft, 800, 45, p_soft))
k_class = np.array([marcus(p * soft / (e * d) / MV_CM) for p in p_soft])
soft_error = np.max(np.abs(k_soft / k_class - 1))
assert soft_error < 0.03          # finite phonon energy leaves about a percent
p_real = np.arange(14, 27)
logw = np.log(quantum_weights(phonon, 300, 20, p_real))
i = int(np.argmax(logw))
assert 0 < i < len(p_real) - 1
vertex = 0.5 * (logw[i - 1] - logw[i + 1]) / (logw[i - 1] - 2 * logw[i]
                                            + logw[i + 1])
shift_quantum = (p_real[i] + vertex) * phonon - lam
shift_q_formula = -phonon / 2 * np.tanh(phonon / (2 * kT))
assert abs(shift_quantum - shift_q_formula) < 0.0015 * e

# Field dependence of the tunnelling exponent alone; the coupling's prefactor,
# left out here, also varies with field and can reverse the sign of the shift
nodes, weights = np.polynomial.legendre.leggauss(40)
kappa = np.sqrt(2 * mass * E_th) / hbar


def log_coupling2(F):
    depth = E_th - drop_of(F) * nodes / 2
    return -2 * np.sum(weights * np.sqrt(2 * mass * depth)) / 2 * d / hbar


F_peak_wkb = peak_field(lambda F: np.log(rate_from_sites(F)) + log_coupling2(F))
shift_wkb = F_peak_wkb - F_formula
shift_wkb_formula = (2 * lam * kT * 2 * kappa * d * lam / (48 * E_th**2)
                     / (e * d) / MV_CM)
assert abs(shift_wkb / shift_wkb_formula - 1) < 0.08  # next series term ~ 4 %

# Coupling scale of two zero-range wells: half the exact level splitting
even = brentq(lambda y: y - kappa * d - np.exp(-y), 0.1, 20)
odd = brentq(lambda y: y - kappa * d + np.exp(-y), 1.0, 20)
V_wells = hbar**2 * (even**2 - odd**2) / (4 * mass * d**2)
V_wells_formula = 2 * E_th / (kappa * d) * np.exp(-kappa * d)
assert abs(V_wells / V_wells_formula - 1) < 0.02
sweep = phonon / hbar * np.sqrt(2 * lam * kT)
weakness = 2 * np.pi * V**2 / (hbar * sweep)
weakness_wells = 2 * np.pi * V_wells**2 / (hbar * sweep)

# Competing field emission from the relaxed filled trap at the peak field
W = E_th + lam / 2
force = e * F_formula * MV_CM
exit_length = W / force
emission_exponent = 2 * exit_length * quad(
    lambda u: np.sqrt(2 * mass * W * (1 - u)) / hbar, 0, 1)[0]
closed_exponent = 4 * np.sqrt(2 * mass) * W**1.5 / (3 * hbar * force)
assert abs(emission_exponent / closed_exponent - 1) < 1e-6
k_emission = W / const.h * np.exp(-emission_exponent)

# Site-energy offset: peak found again with the drop reduced by the offset
offset_field = disorder / (e * d) / MV_CM
F_peak_offset = peak_field(lambda F: np.log(rate_from_sites(F - offset_field)))

k_zero, k_break = rate_from_sites(0.0), rate_from_sites(F_break)
barrier_zero = lam / 4
barrier_break = (lam - drop_of(F_break))**2 / (4 * lam)
print(f"Reorganisation energy: {lam/e:.2f} eV")
print(f"Trap distance: {d*1e9:.2f} nm")
print(f"Electronic coupling: {V/e*1e3:.1f} meV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy: {kT/e:.5f} eV")
print(f"Peak field from lam/(e d): {F_formula:.3f} MV/cm")
print(f"Peak field, SI: {F_formula*MV_CM:.3e} V/m")
print(f"Peak field found numerically: {F_peak:.3f} MV/cm")
print(f"Hot-device temperature: {T_hot:.0f} K")
print(f"Peak field found at hot temperature: {F_peak_hot:.3f} MV/cm")
print(f"Peak rate hot/300 K: {rate_from_sites(F_peak_hot, T_hot)/k_peak:.3f}")
print(f"Activation energy at zero field: {barrier_zero/e:.4f} eV")
print(f"Rate at zero field: {k_zero:.3e} 1/s")
print(f"Rough breakdown field: {F_break:.1f} MV/cm")
print(f"Activation energy at breakdown: {barrier_break/e:.4f} eV")
print(f"Rate at breakdown field: {k_break:.3e} 1/s")
print(f"Rate at peak field: {k_peak:.3e} 1/s")
print(f"Rate ratio breakdown/peak: {k_break/k_peak:.4f}")
print(f"Rate ratio zero field/peak: {k_zero/k_peak:.3e}")
print(f"Rate at 14 MV/cm: {rate_from_sites(14.0):.3e} 1/s")
print(f"Full width at half maximum: {F_high-F_low:.3f} MV/cm")
print(f"Backward/forward ratio at peak: {back_ratio_peak:.2e}")
print(f"Peak field for a hop at 45 degrees: "
      f"{F_formula/np.cos(np.pi/4):.2f} MV/cm")
print(f"Swept crossing, weak, numerical probability: {P_weak:.5f}")
print(f"Swept crossing, weak, formula probability: {P_weak_formula:.5f}")
print(f"Largest quantum/classical rate error near the peak, 0.01 eV phonon: "
      f"{soft_error*100:.2f} %")
print(f"Rough phonon energy: {phonon/e:.3f} eV")
print(f"Quantum peak shift, numerical: {shift_quantum/e:.4f} eV")
print(f"Quantum peak shift, formula: {shift_q_formula/e:.4f} eV")
print(f"Quantum peak shift in field: "
      f"{shift_quantum/(e*d)/MV_CM:.3f} MV/cm")
print(f"Rough thermal trap depth: {E_th/e:.2f} eV")
print(f"Rough tunnelling mass: {mass/const.m_e:.2f} electron masses")
print(f"Decay constant kappa: {kappa*1e-9:.3f} 1/nm")
print(f"Peak shift from tunnelling exponent alone, numerical: {shift_wkb:.4f} MV/cm")
print(f"Peak shift from tunnelling exponent alone, formula: "
      f"{shift_wkb_formula:.4f} MV/cm")
print(f"Rough site-energy offset: {disorder/e:.2f} eV")
print(f"Peak field with acceptor raised by offset: {F_peak_offset:.3f} MV/cm")
print(f"Weak-coupling parameter, chosen coupling: {weakness:.4f}")
print(f"Zero-range-well coupling: {V_wells/e*1e3:.1f} meV")
print(f"Weak-coupling parameter, zero-range wells: {weakness_wells:.2f}")
print(f"Vertical depth of filled trap: {W/e:.2f} eV")
print(f"Emission barrier length at peak field: {exit_length*1e9:.2f} nm")
print(f"Emission exponent at peak field: {emission_exponent:.2f}")
print(f"Rough attempt frequency W/h: {W/const.h:.2e} 1/s")
print(f"Rough field-emission rate at peak field: {k_emission:.1e} 1/s")
print("all assertions hold")
```

It prints:

```
Reorganisation energy: 1.00 eV
Trap distance: 1.00 nm
Electronic coupling: 10.0 meV
Temperature: 300 K
Thermal energy: 0.02585 eV
Peak field from lam/(e d): 10.000 MV/cm
Peak field, SI: 1.000e+09 V/m
Peak field found numerically: 10.000 MV/cm
Hot-device temperature: 400 K
Peak field found at hot temperature: 10.000 MV/cm
Peak rate hot/300 K: 0.866
Activation energy at zero field: 0.2500 eV
Rate at zero field: 1.057e+08 1/s
Rough breakdown field: 5.0 MV/cm
Activation energy at breakdown: 0.0625 eV
Rate at breakdown field: 1.493e+11 1/s
Rate at peak field: 1.675e+12 1/s
Rate ratio breakdown/peak: 0.0891
Rate ratio zero field/peak: 6.312e-05
Rate at 14 MV/cm: 3.564e+11 1/s
Full width at half maximum: 5.355 MV/cm
Backward/forward ratio at peak: 1.59e-17
Peak field for a hop at 45 degrees: 14.14 MV/cm
Swept crossing, weak, numerical probability: 0.01559
Swept crossing, weak, formula probability: 0.01571
Largest quantum/classical rate error near the peak, 0.01 eV phonon: 0.65 %
Rough phonon energy: 0.050 eV
Quantum peak shift, numerical: -0.0188 eV
Quantum peak shift, formula: -0.0187 eV
Quantum peak shift in field: -0.188 MV/cm
Rough thermal trap depth: 1.50 eV
Rough tunnelling mass: 0.20 electron masses
Decay constant kappa: 2.806 1/nm
Peak shift from tunnelling exponent alone, numerical: 0.0281 MV/cm
Peak shift from tunnelling exponent alone, formula: 0.0269 MV/cm
Rough site-energy offset: 0.10 eV
Peak field with acceptor raised by offset: 11.000 MV/cm
Weak-coupling parameter, chosen coupling: 0.0553
Zero-range-well coupling: 64.9 meV
Weak-coupling parameter, zero-range wells: 2.33
Vertical depth of filled trap: 2.00 eV
Emission barrier length at peak field: 2.00 nm
Emission exponent at peak field: 8.64
Rough attempt frequency W/h: 4.84e+14 1/s
Rough field-emission rate at peak field: 8.6e+10 1/s
all assertions hold
```
